# Fluorine delivered by associating HF vapour: the monomer–hexamer correction

**Question**

I am working out the HF dose for a vapour etch of silica. A 0.1 L charge volume is filled with HF to 600 Torr at 300 K and then opened to an evacuated 5 L chamber. Treating the gas as HF molecules, I get the fluorine from $PV/RT$.

The exercise says that the vapour is really an equilibrium $6\,\mathrm{HF}\rightleftharpoons(\mathrm{HF})_6$. It gives two rough model parameters: the partial pressures of monomer and hexamer are equal when each is 800 Torr at 300 K, and the enthalpy of forming one mole of hexamer is $-165$ kJ/mol. I must find the mean molar mass and the error in my fluorine figure.

I am stuck on what the gauge tells me. Association makes the molecules heavier but also fewer, so doesn't the fluorine stay the same? And how do I get the composition from the total pressure alone?

**Answer**

Association does conserve fluorine in a closed vessel, but it lowers the pressure. Your comparison is a different one: you hold the *measured pressure*, volume and temperature fixed. For an ideal gas these fix the number of molecules, whatever their size. If some of them are hexamers, the vessel holds more fluorine than you counted.

I assume an ideal mixture of the two species, in equilibrium at one uniform temperature. $P$ is the pressure of HF in all its forms; if a carrier gas is present, its share must be subtracted first.

**Composition from the total pressure**

Let $n_1$ and $n_6$ be the moles of monomer and hexamer. Conservation of fluorine requires $dn_1=-6\,dn_6$. At fixed $T$ and $P$ the Gibbs energy is stationary:

$$dG=\mu_1dn_1+\mu_6dn_6=(\mu_6-6\mu_1)\,dn_6=0 .$$

Hence $\mu_6=6\mu_1$. With $\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)$, where $p^\circ$ is the standard pressure, this becomes

$$\ln\frac{p_6}{p^\circ}-6\ln\frac{p_1}{p^\circ}=\frac{6\mu_1^\circ-\mu_6^\circ}{RT}.$$

The right side depends on temperature alone, so

$$p_6=Kp_1^6,\qquad K=(p^\circ)^{-5}\exp\!\left(\frac{6\mu_1^\circ-\mu_6^\circ}{RT}\right).$$

Your 800 Torr is the pressure $p_*$ at which $p_6=p_1=p_*$. Inserting it gives $p_*=Kp_*^6$, or $K=p_*^{-5}$.

The total pressure is $P=p_1+Kp_1^6$. Divide by $p_*$ and write $u=p_1/p_*$:

$$u+u^6=\frac{P}{p_*}=\frac{600}{800}=0.75 .$$

The left side rises steadily from zero for positive $u$, so there is one positive root. Numerically $u=0.6642$, which gives

$$p_1=0.6642\times800=531\ \text{Torr},\qquad p_6=600-531=69\ \text{Torr}.$$

The hexamer mole fraction is $x=p_6/P=0.114$.

It is useful to eliminate $u$ as well. Put $p_1=(1-x)P$ and $p_6=xP$ into $p_6=Kp_1^6$:

$$xP=\frac{(1-x)^6P^6}{p_*^5}\quad\Longrightarrow\quad \frac{x}{(1-x)^6}=\left(\frac{P}{p_*}\right)^5 .$$

**Mean molar mass**

The monomer has molar mass $M_1=20.006$ g/mol and the hexamer $6M_1$. Averaging over molecules gives

$$M=(1-x)M_1+x(6M_1)=M_1(1+5x).$$

Define the association factor $z=M/M_1=1+5x$. Here $z=1.572$, so

$$M=20.006\times1.572=31.45\ \text{g/mol}.$$

Only 11% of the molecules are hexamers, but each carries six fluorine atoms.

**Fluorine and its error**

The vessel holds $PV/RT$ moles of molecules, with $1-x$ of them carrying one fluorine atom and $x$ carrying six:

$$n_F=\frac{PV}{RT}\big[(1-x)+6x\big]=z\,\frac{PV}{RT}.$$

The monomer reading leaves out the factor $z$. Relative to the true amount in this model, its signed error is

$$\varepsilon=\frac{PV/RT-n_F}{n_F}=\frac1z-1=-\frac{5x}{1+5x}.$$

For your charge, $PV/RT=3.207$ mmol, while

$$n_F=1.572\times3.207=5.04\ \text{mmol},\qquad \varepsilon=\frac{1}{1.572}-1=-36.4\%.$$

Relative to the *reading*, the true amount is 57.2% larger. Both percentages describe the same discrepancy with different denominators.

For silica the overall reaction is

$$\mathrm{SiO_2+4HF\rightarrow SiF_4+2H_2O}.$$

If all the fluorine were used on one face of a wafer of area $A$, the thickness removed would be

$$d=\frac{n_F}{4}\frac{M_{\mathrm{SiO_2}}}{\rho A}.$$

With $M_{\mathrm{SiO_2}}=60.084$ g/mol, $\rho=2.2$ g/cm³ and $A=314.2$ cm² for a 200 mm wafer, this is about 1100 nm. The monomer reading gives about 700 nm. These are stoichiometric budgets, not predicted etch depths: unused HF is pumped away, and the rate depends on surface chemistry.

**When the monomer reading is safe**

At low pressure $x$ is small, so $(1-x)^6\approx1$ and

$$x\approx\left(\frac P{p_*}\right)^5,\qquad \varepsilon\approx-5\left(\frac P{p_*}\right)^5 .$$

Within this two-species model the fifth power makes the error set in abruptly. At 300 K the full equation gives $-0.0005\%$ at 50 Torr, $-0.48\%$ at 200 Torr, $-11.7\%$ at 400 Torr and $-45.8\%$ at 700 Torr.

To find the pressure for a chosen error magnitude $e=|\varepsilon|$, invert $e=1-1/z$:

$$z=\frac1{1-e},\qquad x=\frac{z-1}{5},\qquad P=p_*\left[\frac{x}{(1-x)^6}\right]^{1/5}.$$

At 300 K this gives 232 Torr for 1% and 384 Torr for 10%. These are model values, not safe limits for real HF. Real vapour also contains dimers, $p_2=K_2p_1^2$, whose error grows linearly with $P$ and dominates at low pressure. With an assumed $K_2=5\times10^{-5}$ Torr$^{-1}$ and a tetramer with $p_4=p_1$ at 2000 Torr, the error is $-0.25\%$ at 50 Torr and $-1.7\%$ at 200 Torr, and the 1% point falls to about 154 Torr.

In the opposite limit $x\to1$, $z\to6$ and $\varepsilon\to-5/6$. This is a limit of the ideal-gas equations; at 300 K real HF condenses before reaching it. Your charge is still vapour, because HF boils near 20 °C at 760 Torr; at 300 K, which is about 27 °C, its saturation pressure therefore exceeds 600 Torr.

Warming helps. With a constant enthalpy $\Delta H=-165$ kJ/mol, the van 't Hoff equation is $d\ln K/dT=\Delta H/RT^2$. Integrating from $T_0=300$ K and using $\ln K=-5\ln p_*$ gives

$$p_*(T)=p_*(T_0)\exp\!\left[\frac{\Delta H}{5R}\left(\frac1T-\frac1{T_0}\right)\right].$$

At 320 K both factors in the exponent are negative, so $p_*$ rises, to 1829 Torr. At the same 600 Torr, $M$ falls to 20.38 g/mol and the error shrinks to $-1.8\%$. Dimers, which the model omits, would make it roughly $-3\%$.

**How well must pressure and temperature be known?**

Take the logarithm of the composition equation:

$$\ln x-6\ln(1-x)=\ln K+5\ln P .$$

Differentiating the left side gives

$$\left(\frac1x+\frac6{1-x}\right)dx=\frac{1+5x}{x(1-x)}\,dx,$$

and therefore

$$dx=\frac{x(1-x)}z\,(d\ln K+5\,d\ln P).$$

At fixed volume, $d\ln n_F=d\ln z+d\ln P-d\ln T$, with $d\ln z=5\,dx/z$. Collecting terms,

$$\left(\frac{\partial\ln n_F}{\partial\ln P}\right)_T=1+\frac{25x(1-x)}{z^2}=2.025,$$

$$\left(\frac{\partial\ln n_F}{\partial T}\right)_P=-\frac1T+\frac{5x(1-x)}{z^2}\frac{\Delta H}{RT^2}=-4.9\%\ \text{per K}.$$

So a 1% pressure error becomes a 2% dose error, even after the association correction. Temperature is more demanding. At a fixed reading of 600 Torr, the charge is 5.57 mmol at 298 K and 4.59 mmol at 302 K, against 5.04 mmol at 300 K.

**What happens when the valve opens**

Let $V_1=0.1$ L and $V_2=5$ L, and let the gas return to 300 K after expansion. Conservation of fluorine, with final association factor $z_f$ and pressure $P_f$, gives

$$zPV_1=z_fP_f(V_1+V_2)\quad\Longrightarrow\quad P_f=\frac z{z_f}\,\frac{PV_1}{V_1+V_2}.$$

Boyle's law for unchanging molecules would give $600\times0.1/5.1=11.76$ Torr. The model gives 18.50 Torr, a ratio of 1.572. The final hexamer fraction is below $10^{-8}$, so $z_f$ is practically 1 and the ratio returns the original $z$. This offers an experimental check on the correction, provided that the volumes are known, the walls take up little HF, no reaction has started and the gas is back at 300 K.

About 2% of the gas remains in the charge volume. That fraction is the same in both ways of counting, so the relative error of the delivery is unchanged.

The return to 300 K takes heat. Dissociating one mole of hexamer adds five moles of gas, so from $U=H-PV$ the internal energy rises by

$$-\Delta H-5RT=165-12.5=152.5\ \text{kJ/mol}.$$

In free expansion no external work is done, so this is the heat required. The charge contains $0.1144\times3.207=0.367$ mmol of hexamer, nearly all of which dissociates, and the heat is 56 J. The gas counted as monomer has a constant-volume heat capacity of only 0.105 J/K. The quotient, 534 K, exceeds the starting temperature. It is not a predicted cooling; it shows that the gas cannot supply this heat itself. The walls must, so the pressure should be read after it has settled.

**How this compares with real equipment**

The values of $p_*$ and $\Delta H$ are exercise figures. The enthalpy is close to published hexamer fits, but $p_*=800$ Torr understates the association. Measured vapour densities near 1 atm correspond to $p_*$ of roughly 560–640 Torr at 300 K, which gives $z\approx2.0$–$2.2$ at 600 Torr and an error near $-50$ to $-55\%$. With $p_*=640$ Torr the 1% and 10% pressures fall to 185 and 307 Torr. For a real dose, use measured association factors. A charge at 600 Torr and 300 K is a strongly associated case; at an HF partial pressure of some tens of Torr, the model makes the hexamer correction negligible, and dimers leave a few tenths of a percent at most. Once the expanded gas is back at 300 K, the error in this example therefore comes from metering the charge, not from hexamers surviving in the chamber. Before the walls have warmed the gas, many hexamers can still be present. The assumption of one uniform, known temperature needs care: the 2 K shifts above move the dose by about 10%. An uncertainty of 10% in $p_*$ matters as much: $z$ becomes 1.75 if $p_*$ is lower and 1.43 if it is higher.

At 600 Torr and 300 K, other neglected effects are smaller in the scenarios I tried; at low pressure the dimer outweighs the hexamer. Adding assumed amounts of dimer (13 Torr) and tetramer (9 Torr), while keeping the total at 600 Torr and $K$ unchanged, lowers $z$ to 1.56. An assumed residual second virial coefficient of $-100$ cm³/mol raises the molecular density by 0.3%. Adsorption on the walls and uptake by condensed water are not included and could matter in a small or damp line.

The factor $z$ applies to a charge metered by pressure, volume and temperature. A thermal mass flow controller or a sonic orifice responds to other gas properties and needs its own analysis. The numerical output below lists the values for this example.

## Computed results

```
Model: pstar = 800 Torr at 300 K, DH = -165 kJ/mol
Monomer molar mass = 20.006 g/mol
Charge: 600 Torr, 0.1 L; chamber 5.0 L
Reduced pressure P/pstar = 0.7500
Reduced monomer pressure u = 0.6642
Monomer partial pressure = 531.3 Torr
Hexamer partial pressure = 68.7 Torr
Hexamer mole fraction x = 0.1144
Association factor z = 1.5722
Mean molar mass = 31.45 g/mol
Fluorine, monomer reading = 3.207 mmol
Fluorine, true in model = 5.042 mmol
Error relative to truth = -36.4 %
Excess relative to reading = 57.2 %
Silica: density 2.2 g/cm3, molar mass 60.084 g/mol
Wafer diameter = 200 mm, area = 314.2 cm2
Silica budget, monomer reading = 697 nm
Silica budget, true in model = 1096 nm
Table at 300 K: P (Torr), x, M (g/mol), error (%)
    50  9.537e-07  20.006  -0.0005
   200  9.709e-04  20.103  -0.4831
   400  2.659e-02  22.665  -11.7329
   600  1.144e-01  31.454  -36.3960
   700  1.690e-01  36.907  -45.7933
At 320 K: pstar = 1829 Torr
At 320 K, 600 Torr: M = 20.38 g/mol, error = -1.82 %
Pressure for 1 % error at 300 K = 232 Torr
Pressure for 10 % error at 300 K = 384 Torr
d ln nF / d ln P = 2.025
d ln nF / dT = -4.85 % per K
z at 298 K = 1.724, nF = 5.565 mmol
z at 302 K = 1.440, nF = 4.589 mmol
z with pstar times 0.9 = 1.754
z with pstar times 1.1 = 1.430
Oligomer scenario: K2 = 5.0e-05 /Torr, p4 = p1 at 2000 Torr
  p1, p2, p4, p6 = 518.3, 13.4, 9.0, 59.2 Torr
  z = 1.561, M = 31.23 g/mol
Residual virial B = -100 cm3/mol: density shift = 0.32 %
Boyle pressure after expansion = 11.76 Torr
Equilibrium pressure after expansion = 18.50 Torr
Ratio to Boyle pressure = 1.5722
Hexamer fraction after expansion = 6.6e-09
Heat taken up on expansion = 56.0 J
Heat capacity of the gas as monomer = 0.105 J/K
Heat divided by heat capacity = 534 K
```
